\section*{Ladder vertices and spin Hall response of a cubic Rashba hole gas}

\section{The question}

Holes in one heavy-hole subband have charge $+e$ and energies counted upward from the subband edge. Their Hamiltonian is
\begin{equation}
H=\varepsilon_k+\lambda_k\,\mathbf n\cdot\boldsymbol\sigma,\qquad \varepsilon_k=\frac{\hbar^2k^2}{2m},\quad \lambda_k=\alpha k^3,\quad \mathbf n=(\sin3\theta,-\cos3\theta,0),
\end{equation}
where $\alpha>0$, $\theta$ is the angle of $\mathbf k$, and $\sigma_z=\pm1$ stands for angular momentum $\pm3\hbar/2$. The scalar disorder potential has zero mean and correlator $\langle V(\mathbf r)V(\mathbf r')\rangle=W\delta(\mathbf r-\mathbf r')$. It is treated in the Born approximation with ladder diagrams. Both branches are occupied, and a uniform field $E$ points along $y$. The spin current along $x$ is defined as $j=\tfrac{3\hbar}{2}\cdot\tfrac12\{\sigma_z,v_x\}$, and $\sigma_{sH}=\langle j\rangle/E$ per unit area.

\section{Part (a): operators and self-energy}

\textbf{Question.} Find $v_y$, $j$ and the matrix form of the disorder self-energy.

\textbf{Answer.} We use $\partial k/\partial k_y=\sin\theta$, $\partial\theta/\partial k_y=\cos\theta/k$ and $\partial\mathbf n/\partial\theta=3\mathbf t$, with $\mathbf t=(\cos3\theta,\sin3\theta,0)$. Then
\begin{equation}
v_y=\frac1\hbar\frac{\partial H}{\partial k_y}=\frac{\hbar k\sin\theta}{m}+\frac{3\alpha k^2}{\hbar}\left(\sin\theta\,\mathbf n+\cos\theta\,\mathbf t\right)\cdot\boldsymbol\sigma. \label{vy}
\end{equation}
The spin-dependent part of $v_x$ likewise contains $\sigma_x$ and $\sigma_y$, which anticommute with $\sigma_z$. It drops out of the symmetrized product, so
\begin{equation}
j=\frac{3\hbar}{2}\,\frac{\hbar k\cos\theta}{m}\,\sigma_z .
\end{equation}
The branches have energies $E_\pm=\varepsilon_k\pm\lambda_k$. With $G_\pm$ the branch Green functions,
\begin{equation}
G=\tfrac12(G_++G_-)+\tfrac12(G_+-G_-)\,\mathbf n\cdot\boldsymbol\sigma. \label{G}
\end{equation}
The Born self-energy is $W\int d^2k\,G/(2\pi)^2$. Since $\mathbf n$ averages to zero over $\theta$, it is proportional to the unit matrix. Its real part shifts the chemical potential. Its imaginary part for the retarded function is $-\Gamma$, where
\begin{equation}
\Gamma=\frac{\hbar}{2\tau}=\frac{\pi W}{2}(\nu_++\nu_-),\qquad \nu_b=\frac{k_b}{2\pi\hbar v_b}. \label{gamma}
\end{equation}
Here $k_b$ and $v_b$ are the Fermi wavevector and speed of branch $b$. Both branches have the same lifetime. Below, $\Gamma$ is taken independent of energy.

\section{Part (b): the ladder}

\textbf{Question.} Determine the ladder corrections to the charge vertex $v_y$ and to the spin-current vertex $j$.

\textbf{Answer.} One rung maps a vertex $X$ to the constant matrix
\begin{equation}
L[X]=W\int\frac{d^2k}{(2\pi)^2}\,G\,X\,G',
\end{equation}
where $G$ and $G'$ may each be retarded or advanced and may have different energies. Let $R_\varphi$ rotate $\mathbf k$ by $\varphi$, and let $U=e^{-3i\varphi\sigma_z/2}$, which rotates pseudospin by $3\varphi$. Because $\mathbf n$ turns three times as fast as $\mathbf k$,
\begin{equation}
H(R_\varphi\mathbf k)=U H(\mathbf k)U^\dagger .
\end{equation}
The Green functions obey the same rule, the self-energy being scalar. Differentiating with respect to $\mathbf k$ shows that the velocity is also rotated as a vector. For $v_+=v_x+iv_y$,
\begin{equation}
v_+(R_\varphi\mathbf k)=e^{i\varphi}\,U v_+(\mathbf k)U^\dagger .
\end{equation}
Let $M$ be the angular average of $Gv_+G'$ at fixed $k$. Shifting the integration angle by $\varphi$ leaves $M$ unchanged, hence
\begin{equation}
M=e^{i\varphi}\,U M U^\dagger\quad\text{for every }\varphi. \label{cov}
\end{equation}
The diagonal elements of $M$ commute through $U$ and acquire the factor $e^{i\varphi}$. The elements $M_{\uparrow\downarrow}$ and $M_{\downarrow\uparrow}$ acquire $e^{i\varphi}e^{\mp3i\varphi}$, that is, $e^{-2i\varphi}$ and $e^{4i\varphi}$. None of these factors is unity for every $\varphi$, so $M=0$. The same argument with reversed phases applies to $v_-=v_x-iv_y$, and therefore to $v_y=(v_+-v_-)/2i$:
\begin{equation}
L[v_y]=0. \label{zero}
\end{equation}
The zero arises separately at each $k$; it does not come from a cancellation between branches. In the ladder equation $\mathcal V=v_y+L[\mathcal V]$ each further rung acts on zero, so the iterated solution is $\mathcal V=v_y$.

The retarded-advanced ladder also has a homogeneous solution. From $G^R-G^A=-2i\Gamma\,G^RG^A$ and the definition of $\Gamma$ one finds $L[1]=1$, so a multiple of the unit matrix could be added to $\mathcal V$. It describes a change of particle number, which the field does not produce. It would not affect the spin current either: $k_\pm\sigma_z$ transforms like $v_\pm$, because $\sigma_z$ commutes with $U$. Thus $L[j]=0$, and the trace of $j$ with $G^RG^A$ vanishes.

For the numerical case of part (f), direct matrix integration gave a charge-vertex rung of $9\times10^{-17}$ and a spin-vertex rung of $2\times10^{-17}$, both relative to $\hbar k_F/m$. These are rounding errors.

\section{Part (c): comparison with linear coupling}

\textbf{Question.} Replace the spin-orbit term by $\alpha_1(k_y\sigma_x-k_x\sigma_y)$. What does the ladder do, and what is the steady spin Hall response?

\textbf{Answer.} Pseudospin now turns once per turn of $\mathbf k$. The off-diagonal factors in (\ref{cov}) become $e^{i\varphi}e^{\mp i\varphi}$, one of which is unity, so a correction is allowed. The bare vertex is $v_y=\hbar k_y/m+\alpha_1\sigma_x/\hbar$. We test the trial solution $\mathcal V=\hbar k_y/m$ for weak disorder.

Now $\mathbf n=(\sin\theta,-\cos\theta,0)$, and the spin part of $G^RG^A$ is $\frac12(|G_+|^2-|G_-|^2)\mathbf n\cdot\boldsymbol\sigma$. With $|G_b|^2\simeq(\pi/\Gamma)\delta(\mu-E_b)$ and the angular average $\langle\sin\theta\,\mathbf n\cdot\boldsymbol\sigma\rangle=\sigma_x/2$,
\begin{equation}
L\!\left[\frac{\hbar k_y}{m}\right]=\frac{W\hbar}{8m\Gamma}\,\frac{k_+^2-k_-^2}{\hbar v}\,\sigma_x .
\end{equation}
Both branches have the same speed, since $\hbar v=\hbar^2k_+/m+\alpha_1=\hbar^2k_-/m-\alpha_1$. This gives $k_--k_+=2m\alpha_1/\hbar^2$ and $k_-+k_+=2mv/\hbar$, so the fraction equals $-4m^2\alpha_1/\hbar^4$. Equation (\ref{gamma}) gives $\Gamma=Wm/2\hbar^2$. Therefore
\begin{equation}
L\!\left[\frac{\hbar k_y}{m}\right]=-\frac{Wm\alpha_1}{2\Gamma\hbar^3}\sigma_x=-\frac{\alpha_1}{\hbar}\sigma_x,
\end{equation}
and $\mathcal V=v_y+L[\mathcal V]$ is satisfied. The ladder removes the anomalous velocity.

The effect on the spin current follows from the equation of motion
\begin{equation}
\frac{d\sigma_x}{dt}=\frac i\hbar[H,\sigma_x]=-\frac{2\alpha_1}{\hbar}k_x\sigma_z .
\end{equation}
Scalar disorder and the electric potential commute with $\sigma_x$ and add nothing. In a uniform steady state the mean of the left side is zero, hence so is the mean of $k_x\sigma_z$, which is proportional to the spin current. For cubic coupling the right side is instead $-(2\alpha/\hbar)k^3\cos3\theta\,\sigma_z$. Its mean also vanishes, but it is a different moment from $k\cos\theta\,\sigma_z$ and does not force the spin current to vanish.

A numerical solution with $\hbar^2/2m=1$, $\alpha_1=0.1$, $\mu=1$ and $\Gamma=0.01$ gave $-0.9998$ for the ladder correction in units of $\alpha_1\sigma_x/\hbar$. In units of $e/\hbar$ times the spin per $\sigma_z$, the bubble was $0.07879$ and the ladder part $-0.07877$.

\section{Part (d): clean response}

\textbf{Question.} Return to cubic coupling. Find $\sigma_{sH}$ at zero temperature when broadening is negligible compared with the splitting.

\textbf{Answer.} The field gives $\hbar\dot{\mathbf k}=eE\hat{\mathbf y}$, so $\dot\theta=eE\cos\theta/\hbar k$. The pseudospin $\mathbf S=\langle\boldsymbol\sigma\rangle$ precesses as
\begin{equation}
\dot{\mathbf S}=\frac{2\lambda_k}{\hbar}\,\mathbf n\times\mathbf S .
\end{equation}
In branch $b=\pm1$ write $\mathbf S=b\mathbf n+S_z\hat{\mathbf z}$ to first order in $E$. A component along $\mathbf t$ would be driven by $\dot S_z$, which is of second order in a steady field. The left side is $3b\dot\theta\,\mathbf t$. Since $\mathbf n\times\mathbf t=\hat{\mathbf z}$, we have $\mathbf n\times\hat{\mathbf z}=-\mathbf t$, and
\begin{equation}
S_z=-b\,\frac{3\hbar\dot\theta}{2\lambda_k}=-b\,\frac{3eE\cos\theta}{2\lambda_kk}. \label{tilt}
\end{equation}
Within each branch the tilt is proportional to $\cos\theta$, as is the factor $k\cos\theta$ in $j$, so their product does not average out over $\theta$. The two branches tilt in opposite directions. A field-induced shift of the occupations adds nothing at this order, because $\langle\sigma_z\rangle=0$ in the unperturbed branches.

As a test of (\ref{tilt}), a lower-branch spinor was evolved with $\hbar=\alpha=1$, starting at $k=1$ and $\theta=0.4$, while the force was raised smoothly to $10^{-4}$ over a time of 100. It ended with $S_z=1.3684\times10^{-4}$; the formula at the final wavevector gives $1.3681\times10^{-4}$.

Summing over occupied states, with $\langle\cos^2\theta\rangle=1/2$,
\begin{align}
\sigma_{sH}&=\frac{3\hbar}{2}\,\frac{\hbar}{m}\,\frac{3e}{2}\cdot\frac12\int\frac{k\,dk}{2\pi}\,\frac{f_--f_+}{\alpha k^3}\\
&=\frac{9\hbar^2e}{16\pi m\alpha}\int_{k_+}^{k_-}\frac{dk}{k^2}
=\frac{9\hbar^2e}{16\pi m\alpha}\left(\frac1{k_+}-\frac1{k_-}\right).
\end{align}
States with both branches filled cancel, leaving the ring $k_+<k<k_-$. Equal Fermi energies require
\begin{equation}
\frac{\hbar^2}{2m}(k_-^2-k_+^2)=\alpha(k_+^3+k_-^3).
\end{equation}
Dividing by $k_++k_-$ gives $k_--k_+=(2m\alpha/\hbar^2)(k_+^2-k_+k_-+k_-^2)$, and thus
\begin{equation}
\sigma_{sH}^{\rm clean}=\frac{9e}{8\pi}\left[\frac{k_+^2+k_-^2}{k_+k_-}-1\right]=\frac{9e}{8\pi}\left[1+\frac{(k_--k_+)^2}{k_+k_-}\right]. \label{clean}
\end{equation}
For weak splitting this tends to $9e/8\pi$, independent of $\alpha$: a smaller $\alpha$ narrows the ring but increases the tilt in proportion. The limit $\alpha\to0$ is taken here with the splitting still much larger than $\Gamma$.

\section{Part (e): broadening}

\textbf{Question.} Include the lifetime for $\lambda,\Gamma\ll\mu$, and find the response for any ratio $\lambda/\Gamma$.

\textbf{Answer.} In a given disorder configuration with eigenstates $n$, switch on $-eEy\,e^{\eta t/\hbar}$. First-order evolution of the density matrix, with $y_{nm}=-i\hbar v_{nm}/(E_n-E_m)$, gives
\begin{equation}
\sigma_{sH}=ie\hbar\sum_{nm}\frac{(f_n-f_m)\,j_{mn}v_{nm}}{(E_n-E_m)(E_n-E_m-i\eta)} .
\end{equation}
The ratio $(f_n-f_m)/(E_n-E_m)$ is regular at equal energies, so its denominator may be given the same infinitesimal shift. As $\eta\to0$ the denominator becomes $(E_n-E_m-i0)^2$. In the $f_n$ term set $E=E_n$, in the $f_m$ term $E=E_m$, and use $dG/dE=-G^2$. Then
\begin{equation}
\sigma_{sH}=ie\hbar\int dE\,f\,{\rm Tr}\left\langle j\frac{dG^R}{dE}v_y\,\delta(E-H)-j\,\delta(E-H)\,v_y\frac{dG^A}{dE}\right\rangle .
\end{equation}
The delta function is $-(G^R-G^A)/2\pi i$. Part (b) covers all the resulting pairs, and also the energy derivatives because it allowed unequal energies. In the ladder approximation each Green function is therefore replaced by its average.

Let $\delta_\pm$ now be Lorentzians of half-width $\Gamma$, and $G'_\pm=dG^R_\pm/dE$. Since $\sigma_z$ has no diagonal element in the branch basis, only the $\mathbf t$ term of (\ref{vy}) enters. From $\sigma_z\,\mathbf t\cdot\boldsymbol\sigma=-i\,\mathbf n\cdot\boldsymbol\sigma$,
\begin{equation}
j_{+-}v_{-+}=-iX,\quad j_{-+}v_{+-}=iX,\quad X=\frac{9\hbar\lambda}{2m}\cos^2\theta .
\end{equation}
The two terms of the trace are $-iX(G'_-\delta_+-G'_+\delta_-)$ and $-iX(\delta_-G'^*_+-\delta_+G'^*_-)$. Subtracting,
\begin{equation}
\sigma_{sH}=2e\hbar\int\!\frac{d^2k}{(2\pi)^2}X\!\int_{-\infty}^{\mu}\!dE\,F,\quad F=\delta_+{\rm Re}\,G'_--\delta_-{\rm Re}\,G'_+ .
\end{equation}
We use $k\,dk/2\pi=(m/2\pi\hbar^2)d\varepsilon$ and $x=E-\varepsilon$. At fixed $k$, $F$ is odd in $x$. For states far below $\mu$ the $E$ integral covers all of $F$ and vanishes, so only states near the Fermi energy contribute. To leading order $\lambda$ can therefore be fixed at its Fermi value. A given $x$ is counted for $0<\varepsilon<\mu-x$, so the double integral is $\int(\mu-x)F\,dx=-\int xF\,dx$. Both terms of $F$ contribute equally. In the first, the function multiplying the Lorentzian is analytic in the upper half-plane, so the integral is its value at $x=\lambda+i\Gamma$:
\begin{equation}
-\int xF\,dx=2\,{\rm Re}\,\frac{\lambda+i\Gamma}{(2\lambda+2i\Gamma)^2}=\frac{\lambda}{2(\lambda^2+\Gamma^2)} .
\end{equation}
Collecting factors, including $\langle\cos^2\theta\rangle=1/2$,
\begin{equation}
\sigma_{sH}=2e\hbar\,\frac{m}{2\pi\hbar^2}\,\frac{9\hbar\lambda}{4m}\,\frac{\lambda}{2(\lambda^2+\Gamma^2)}=\frac{9e}{8\pi}\,\frac{(\Delta\tau/\hbar)^2}{1+(\Delta\tau/\hbar)^2}, \label{main}
\end{equation}
where $\Delta=2\lambda$ and $\Delta\tau/\hbar=\lambda/\Gamma$. Disorder thus still acts through the lifetime. For $\Delta\tau\gg\hbar$ the clean value returns; for $\Delta\tau\ll\hbar$ scattering interrupts precession and the response falls as $(\Delta\tau/\hbar)^2$.

Full integration over $E$ and $k$, with $\hbar^2/2m=\mu=1$, $\alpha=0.02$ and $\Gamma=0.04,0.02,0.01$, gave $0.2004$, $0.5004$ and $0.8004$ of $9e/8\pi$. Formula (\ref{main}) gives $0.2$, $0.5$ and $0.8$.

\section{Part (f): a hole well}

\textbf{Question.} Evaluate the response for rough GaAs-like parameters: density $p=5\times10^{11}\,{\rm cm^{-2}}$, $m=0.4m_0$, $\alpha=0.1\,{\rm eV\,nm^3}$, mobility $2\times10^4\,{\rm cm^2/Vs}$, temperature 1 K and well width 10 nm. Assess the approximations.

\textbf{Answer.} The root-mean-square Fermi wavevector of the two branches is $k_F=\sqrt{2\pi p}=0.1772\,{\rm nm^{-1}}$. Equal Fermi energies with $k_+^2+k_-^2=4\pi p$ give $k_+=0.1597$ and $k_-=0.1932\,{\rm nm^{-1}}$. The splitting at $k_F$ is $\Delta=2\alpha k_F^3=1.114$ meV; it grows from $0.81$ meV at $k_+$ to $1.44$ meV at $k_-$.

With no vertex correction, the transport time is $\tau$. For weak disorder the intraband conductivity is
\begin{equation}
\sigma_{xx}=e^2\tau\sum_b\nu_b\frac{v_b^2}{2}=\frac{e^2\tau}{4\pi\hbar}\sum_bk_bv_b .
\end{equation}
Setting this equal to $pe$ times the mobility, $1602\,\mu$S, gives $\tau=4.94$ ps and $\Gamma=0.067$ meV. Hence $\Delta\tau/\hbar=8.4$, and the broadening factor is $0.986$. Equation (\ref{clean}) gives
\begin{equation}
\sigma_{sH}^{\rm clean}=0.3581e\left[\frac{0.06283}{0.1597\times0.1932}-1\right]=0.371e .
\end{equation}
The product with the factor is $0.366e$; the full bubble gives $0.365e$. Multiplied by the conventional factor $2e/\hbar$ this is $178\,\mu$S, or $0.111$ of $\sigma_{xx}$. That factor suits carriers of spin $\pm\hbar/2$. Since these holes carry $\pm3\hbar/2$, the actual difference between the charge currents of the two spin species is a third as large, $59\,\mu$S per unit field, or $0.037$ of $\sigma_{xx}$.

The thermal energy is $0.086$ meV. At fixed density it changes the clean response by about $0.001\%$. The lower branch turns over $10.0$ meV above the Fermi energy, so the occupied states lie well short of this unphysical turnover of the cubic model.

Light-hole admixture is larger. Take Luttinger parameters $\gamma_1=7$, $\gamma_2=2$, a mean $\bar\gamma=2.5$ for the in-plane couplings, and hard walls. The first light-hole level lies $30.1$ meV away and is coupled by $\sqrt3\bar\gamma\hbar^2k_F^2/2m_0$; the squared ratio is $3.0\%$. The second lies $154$ meV away, with coupling $2\sqrt3\bar\gamma(\hbar^2k_F/2m_0)(8/3L)$ for width $L$, giving $1.0\%$. These estimates use the gaps at $k=0$ and treat each level separately. Diagonalizing the four-band Luttinger Hamiltonian of the same symmetric well at $k_F$, without warping and with $\bar\gamma$ in both couplings, gives a larger total light-hole weight of about $6\%$; with $\gamma_3=3$ in the $k_zk_\parallel$ coupling, as in the usual axial approximation, it is $7.6\%$. The slope of the lowest subband at $k_F$ corresponds to an in-plane mass $\hbar^2k/(dE/dk)$ near $0.19m_0$, and the mass at small $k$ is about $0.13m_0$ ($0.23m_0$ and $0.14m_0$ with $\gamma_3=3$), so the value $0.4m_0$ used above is an input to the cubic model and not a property of this idealized well. The percentages are admixed weights, not computed shifts of $\sigma_{sH}$. A symmetric well has no splitting in this model. In the axial Hamiltonian with $\gamma_3=3$, a field near $2$ meV/nm across the well gives roughly the chosen $\alpha$: the splitting divided by $2k^3$ is then $93$ to $96\,{\rm meV\,nm^3}$ between $k_+$ and $k_-$, but about $72\,{\rm meV\,nm^3}$ at small $k$, so the pure cubic law is an approximation near the Fermi ring.

The short-range assumption fails in wells doped from a distance, because remote dopants give smooth disorder. Cleaner GaAs hole wells have mobilities well above the one chosen, and $\alpha$ depends strongly on width and gate field. For a correlator $\propto e^{-q^2\xi^2/2}$ with $\xi=2$ nm, the first rung is no longer zero but $0.057$ of $\hbar k_F/m$. The reason is that scattering now depends on angle: its first harmonic is $0.063$ of its mean. A longer range raises this ratio towards one. The rung measures the restored vertex; the resulting change of $\sigma_{sH}$ has not been calculated.

Adding the $k$-linear term of part (c) to the cubic one also weakens the proof. The rotations that survive are by multiples of $\pi$, and at $\varphi=\pi$ equation (\ref{cov}) allows off-diagonal elements. The cubic crystal itself weakens the proof in a [001] well. Since $\gamma_3\ne\gamma_2$, there is a second cubic term, in which the pseudospin turns once backwards per turn of $\mathbf k$, with relative size about $(\gamma_3-\gamma_2)/(\gamma_3+\gamma_2)=0.2$. The surviving rotations are by multiples of $\pi/2$, and the factor $e^{4i\varphi}$ is then unity. For the parameters above this term gives a rung of $0.011$ of $\hbar k_F/m$ and a retarded-advanced ladder contribution of about $-0.0004e$, which is small but not zero. Crossed diagrams are a separate limitation. Here $k_F$ times the mean free path is 45, so a correction smaller than $\sigma_{xx}$ by that factor would be of order $\tau^0$, like $\sigma_{sH}$ itself. Power counting does not exclude it. Finally, $\sigma_z$ is not conserved, so $\sigma_{sH}$ does not by itself fix the spin accumulated at an edge.

\section*{Numbers as computed}
\begin{verbatim}
Linear Rashba: ladder / anomalous velocity = -0.9998
Linear Rashba: bubble = 0.07879 q s/hbar
Linear Rashba: ladder part = -0.07877 q s/hbar
Cubic, lam/gam = 0.5: bubble/clean 0.2004, formula 0.2000
Cubic, lam/gam = 1.0: bubble/clean 0.5004, formula 0.5000
Cubic, lam/gam = 2.0: bubble/clean 0.8004, formula 0.8000
Pseudospin tilt, time evolution = 1.36844e-04
Pseudospin tilt, formula = 1.36815e-04
Input hole density = 5.0e+11 cm^-2
Input mass = 0.40 m0
Input cubic coefficient = 0.10 eV nm^3
Input mobility = 2.0e+04 cm^2/Vs
Input temperature = 1.0 K
Input well width = 10.0 nm
Input disorder range for estimate = 2.0 nm
Input Luttinger gamma1, gamma2, mean = 7.0, 2.0, 2.5
hbar^2/2m = 95.250 meV nm^2
Mean Fermi wavevector kF = 0.17725 nm^-1
Upper-branch wavevector k+ = 0.15966 nm^-1
Lower-branch wavevector k- = 0.19324 nm^-1
Fermi energy = 2.8351 meV
Splitting Delta at kF = 1.1137 meV
Lifetime tau = 4.938 ps
Broadening hbar/2tau = 0.06665 meV
Delta tau/hbar = 8.355
Broadening factor = 0.98588
Charge-vertex rung / Fermi velocity = 9.3e-17
Spin-vertex rung / Fermi velocity = 1.5e-17
Weak-splitting clean limit 9/8pi = 0.35810 e
Clean spin Hall conductivity = 0.37118 e
Clean value times factor = 0.36594 e
Broadened bubble, numerical = 0.36525 e
Same, charge-equivalent (2e/hbar) = 177.81 uS
Longitudinal conductivity p e mobility = 1602.2 uS
Longitudinal bubble / that value = 1.0013
Spin Hall ratio = 0.1110
Thermal energy = 0.0862 meV
Thermal change of clean response = 0.001 %
First rung, finite range / Fermi velocity = 0.0569
Disorder harmonic ratio w1/w0 = 0.0627
HH1-LH1 gap = 30.08 meV
LH1 admixture estimate = 2.97 %
HH1-LH2 gap = 154.17 meV
LH2 admixture estimate = 1.02 %
kF times mean free path = 44.9
Turning-point wavevector = 0.6350 nm^-1
Turning point above Fermi energy = 9.967 meV
\end{verbatim}
